# Wrinkle wavelength of a stiff film on a thin incompressible layer

A 50 nm germanium film on 200 nm of silicone elastomer, bonded to a rigid wafer, should wrinkle, when compressed far enough, with a wavelength near 2 µm. The formula for a film on a deep soft foundation predicts 8.9 µm for the same materials. The error grows when the formula is inverted to find a modulus. The deep-foundation wavelength varies as the cube root of the modulus ratio, so a 1.97 µm wrinkle would give a ratio too small by $(8.89/1.97)^3$, about 90. What is missing is the rigid base, which forces the soft material to move sideways through a narrow gap.

## The estimate

Let the film have thickness $h$, Young's modulus $E_f$ and Poisson ratio $\nu_f$. The layer has thickness $H$ and shear modulus $\mu_s\ll E_f$. Consider wrinkles of height $w$ and wavelength $\lambda\gg H$.

An incompressible layer cannot thin under a trough unless material moves towards the crests. The volume displaced per unit width, about $w\lambda$, passes through a gap of height $H$, so the sideways displacement is $u\sim w\lambda/H$. The material is held at the base, so the shear strain is $u/H\sim w\lambda/H^2$. The elastic energies per unit area are

$$
\text{layer: }\ \mu_sH\left(\frac{w\lambda}{H^2}\right)^2=\frac{\mu_sw^2\lambda^2}{H^3},\qquad
\text{film: }\ E_fh^3\left(\frac{w}{\lambda^2}\right)^2 .
$$

The layer favours short waves and bending favours long ones. Equating the two gives $\lambda^6\sim E_fh^3H^3/\mu_s$, or

$$
\lambda\sim\sqrt{hH}\left(\frac{E_f}{\mu_s}\right)^{1/6}.
$$

For the example, with $E_f=130$ GPa and $\mu_s=0.5$ MPa, this is 799 nm. The scaling is right, but the number needs a prefactor, and the condition $\lambda\gg H$ turns out to be insufficient.

## Stiffness of the layer

Assume plane strain, small slopes, a film thin enough compared with the wavelength to bend as a plate, and a layer that is elastic and initially unstressed. It occupies $0<z<H$, and its top moves upwards by $w=W\cos kx$, with $k=2\pi/\lambda$. Define $x_k=kH$, which is small for long waves. To leading order in $x_k$, the pressure $p$ is uniform through the thickness and horizontal equilibrium reads

$$
\mu_s u_{zz}=p_x .
$$

Suppose that both faces are held sideways, $u(0)=u(H)=0$; the upper condition is justified below. Integrating twice,

$$
u=-\frac{p_x}{2\mu_s}\,z(H-z),\qquad \int_0^H u\,dz=-\frac{p_xH^3}{12\mu_s}.
$$

Integrating the incompressibility condition $u_x+w_z=0$ from the fixed base to the top gives

$$
w=-\partial_x\!\int_0^H u\,dz=\frac{H^3}{12\mu_s}p_{xx}=-\frac{k^2H^3}{12\mu_s}\,p .
$$

The pressure is negative under a crest, so the layer pulls the film back with a force per area $Kw$, where

$$
K=\frac{12\mu_s}{k^2H^3}.
$$

If the upper face slid without friction, the condition there would be $u_z(H)=0$. Then $u=(p_x/\mu_s)(z^2/2-Hz)$, whose integral is $-p_xH^3/(3\mu_s)$, and the 12 becomes 3. The choice of boundary condition therefore matters.

A bonded film holds the face because it is hard to stretch. The shear traction at the top has amplitude $6\mu_sW/(kH^2)$. It would displace a film of in-plane stiffness $\bar Ehk^2$ by $6\mu_sW/(\bar Ehk^3H^2)$, where $\bar E=E_f/(1-\nu_f^2)$ is the plane-strain modulus. The peak displacement inside the layer is $3W/(2kH)$, so the ratio of the two is

$$
\frac{4\mu_s}{\bar EhHk^2}.
$$

In the example $\bar EhHk^2/\mu_s=2.8\times10^4$, so this stretching is negligible.

## Threshold and wavelength

Let $N$ be the compressive force per unit width in the film and $B=\bar Eh^3/12$ its bending stiffness. Vertical equilibrium is $Bw_{xxxx}+Nw_{xx}+Kw=0$. For $w\propto\cos kx$ this becomes $Bk^4-Nk^2+K=0$, so

$$
N(k)=Bk^2+\frac{12\mu_s}{H^3k^4}.
$$

The first wrinkles appear at the smallest $N$. Setting the derivative to zero,

$$
2Bk-\frac{48\mu_s}{H^3k^5}=0
\quad\Rightarrow\quad
k^6=\frac{24\mu_s}{BH^3}=\frac{288\,\mu_s}{\bar Eh^3H^3}.
$$

This single stationary point is a minimum, because $N$ grows without limit at both small and large $k$. Hence

$$
\boxed{\lambda=2\pi\sqrt{hH}\left(\frac{\bar E}{288\,\mu_s}\right)^{1/6}\approx2.45\,\sqrt{hH}\left(\frac{\bar E}{\mu_s}\right)^{1/6}}
$$

At the minimum, $12\mu_s/(H^3k^4)=Bk^2/2$. The threshold force and stress are therefore

$$
N_c=\tfrac32Bk^2,\qquad \sigma_c=\frac{N_c}{h}=\frac{\bar E(kh)^2}{8}.
$$

With a frictionless upper face, $k^6$ would be four times smaller and $\lambda$ larger by $4^{1/6}=1.26$.

## How long is long enough?

Three effects change $K$ at the next order.

**Finite depth.** Write the vertical displacement in the layer as $Wf(s)\cos kx$, with $s=z/H$. The leading solution has $f=3s^2-2s^3$. Incompressibility then fixes the horizontal amplitude as $-Wf'/x_k$. Equating the elastic energy to $KW^2/4$ gives

$$
K=\frac{\mu_s}{H}\int_0^1\left[\left(\frac{f''}{x_k}+x_kf\right)^2+4f'^2\right]ds .
$$

The true $f$ minimizes this energy, so the leading $f$ suffices for the first correction. Since $f'(1)=f(0)=0$, integration by parts gives $\int ff''ds=-\int f'^2ds$. With $\int f''^2ds=12$ and $\int f'^2ds=6/5$,

$$
K\simeq\frac{\mu_s}{H}\left(\frac{12}{x_k^2}+\frac{12}{5}\right)=\frac{12\mu_s}{k^2H^3}\left(1+\frac{x_k^2}{5}\right).
$$

**Interface offset.** The bonded face lies $h/2$ below the film's midplane, so rotation of the film moves it sideways by $(h/2)w_x$. This adds a linear profile to $u$, carrying a volume $(hH/4)w_x$. The pressure-driven flow then has to supply only the fraction $1-hHk^2/4$ of the former volume. Its energy is quadratic in that volume, and the cross term with the linear profile integrates to zero. To first order $K$ is multiplied by $1-hHk^2/2$.

**Compressibility.** Let $M_s$ be the layer's longitudinal modulus, which governs compression without sideways strain. The pressure also changes the thickness by $-pH/M_s$. This compliance adds to that of sideways shear:

$$
\frac1K=\frac{k^2H^3}{12\mu_s}+\frac{H}{M_s},
$$

so $K$ is multiplied by approximately $1-12\mu_s/(M_sx_k^2)$.

Now collect these factors as $1+ax_k^2-\beta/x_k^2$, with $a=1/5-h/(2H)$ and $\beta=12\mu_s/M_s$. The minimum condition becomes

$$
2Bk=\frac{12\mu_s}{H^3}\left[\frac4{k^5}+\frac{2aH^2}{k^3}-\frac{6\beta}{H^2k^7}\right].
$$

Multiplying by $k^5/(2B)$, and writing $k_0$ for the uncorrected wavenumber,

$$
k^6=k_0^6\left[1+\frac{a x_k^2}{2}-\frac{3\beta}{2x_k^2}\right].
$$

Since $\lambda\propto(k^6)^{-1/6}$, the relative shift is

$$
\frac{\delta\lambda}{\lambda}=-\frac{x_k^2}{60}+\frac{h}{H}\frac{x_k^2}{24}+\frac{3\mu_s}{M_sx_k^2}.
$$

These shifts treat the film as a thin plate. Deformation through its thickness adds a further correction of order $(kh)^2$; in the example below it lowers the bending stiffness by 0.5%. The last term above grows as the wave gets longer. Provided that $(kh)^2\ll1$, the law therefore holds in a window,

$$
\frac{12\mu_s}{M_s}\ll x_k^2\ll1,\qquad x_k^2=\frac Hh\left(\frac{288\mu_s}{\bar E}\right)^{1/3}.
$$

## The laws on either side

For a deep incompressible layer, let $q$ be $k$ times the depth below the film. The decaying solution with no sideways motion at the top has vertical amplitude $W(1+q)e^{-q}$ and, by incompressibility, horizontal amplitude $-Wqe^{-q}$. Its shear-strain amplitude is $-2kWqe^{-q}$. The same energy balance gives

$$
K=\mu_sk\int_0^\infty(4q^2+4q^2)e^{-2q}dq=2\mu_sk .
$$

Then $N=Bk^2+2\mu_s/k$ is smallest at $k^3=\mu_s/B$, so $\lambda=2\pi h(\bar E/12\mu_s)^{1/3}$, independent of $H$.

When volume compression dominates instead, $K=M_s/H$ and $N=Bk^2+M_s/(Hk^2)$. The minimum is at $k^4=M_s/(BH)$, so $\lambda=2\pi(BH/M_s)^{1/4}$. Both the exponents and the relevant modulus have changed.

## Germanium on a silicone elastomer

Take rough typical values: $E_f=130$ GPa, $\nu_f=0.21$, $\mu_s=0.5$ MPa and a layer bulk modulus of 1 GPa, with $h=50$ nm and $H=200$ nm. Then $\bar E=136$ GPa, $\bar E/\mu_s=2.72\times10^5$ and $\sqrt{hH}=100$ nm, so

$$
\lambda=2\pi(100\ \text{nm})\left(\frac{2.72\times10^5}{288}\right)^{1/6}=1968\ \text{nm}\approx1.97\ \mu\text{m}.
$$

This gives $x_k=0.64$ and $x_k^2=0.41$, well above the lower limit $12\mu_s/M_s=0.006$. The threshold stress is

$$
\sigma_c=\frac{136\ \text{GPa}}{8}\left(0.6385\times\frac{50}{200}\right)^2=433\ \text{MPa}.
$$

The corresponding strain is 0.32% for plane-strain compression, or 0.26% for equal compression in both directions.

A fuller calculation solves the elasticity equations in the layer, including compressibility, and couples them to a plate that can bend and stretch. It gives 1970 nm and 437 MPa. Allowing deformation through the film's thickness lowers these by about 0.2% and 0.5–0.7%, so the last digits are not significant. The close agreement in wavelength is partly a cancellation: the three shifts are −0.68%, +0.42% and +0.37%, which sum to +0.11%.

With the film and materials fixed, changing $H$ shows both ends of the window:

| $H$ (nm) | Long-wave formula (nm) | Fuller calculation (nm) |
|---:|---:|---:|
| 20 | 622 | 648 |
| 200 | 1968 | 1970 |
| 1000 | 4401 | 4278 |
| 3000 | 7622 | 6929 |

At 20 nm the formula is 4% shorter than the fuller calculation, mainly because of compressibility. The fuller calculation still treats the film as a thin plate; allowing deformation through the film's thickness would lower its value in this row by about 2%. That row tests the formula rather than describing a practical film, since its threshold stress is about 4 GPa, a strain of 3%. At 1000 nm $x_k^2$ is about 2, yet the error is only 3%, because the depth correction carries the small coefficient 1/60. At 3000 nm the formula is 10% too long, while the deep-layer value of 8891 nm is 28% too long. If the 200 nm layer were clearly compressible, with $M_s=4\mu_s$ and the same $\mu_s$, the wavelength would be 3856 nm.

With this film and these materials, a layer of several micrometres belongs to the crossover or to the deep-layer law. The elastomer's modulus depends on its cross-linking and may relax with time. Within the formula, halving $\mu_s$ lengthens the wave by 12% and lowers the threshold by 21%. If $\mu_s$ is proportional to absolute temperature, heating from 300 to 400 K would by itself shorten the wave by 4.7%. Thermal expansion acts the other way, because the rigid base directs the elastomer's volume expansion into its thickness. A thickness increase of roughly 9% over this range would lengthen the wave by 4.4% if the layer stayed unstressed. The constrained expansion also pre-stretches the elastomer along its thickness, which stiffens it against this shear. For a neo-Hookean rubber the lengthening is only 2.4–2.9%, leaving a net shortening of about 2–2.5%. For a single-crystal (001) film, rough elastic constants make the wavelength 3.6% longer for wrinkles varying along [110] than along [100]. A tensile surface stress of roughly 1 N/m offsets 4.6% of the 21.7 N/m threshold force. It adds a constant to the required compression, so it leaves the selected wavelength unchanged.

## Just above threshold

Let the wrinkle amplitude be $A$ and the compressive strain of the flat film $\varepsilon_0=\sigma_0/\bar E$. Wrinkling relieves a strain $s=\langle w_x^2\rangle/2=(kA)^2/4$. The bending and layer energies together are $(Bk^4+K)A^2/4=N(k)s$, so the total energy per area is

$$
F=\tfrac12\bar Eh(\varepsilon_0-s)^2+N(k)\,s .
$$

At any fixed $s>0$, the best $k$ is the one that minimizes $N$. In this model the wavelength therefore stays at its threshold value. Minimizing over $s$ gives $\bar Eh(\varepsilon_0-s)=N_c$, or

$$
\frac{(kA)^2}{4}=\frac{\sigma_0-\sigma_c}{\bar E}.
$$

At 1% overstress $A=3.5$ nm, which looks harmless. The shear strain at the base, however, is $6A/(kH^2)=0.17$. At 10% overstress it is $\sqrt{10}$ times larger, about 0.5. The deformation is close to simple shear, in which an ideal neo-Hookean rubber responds linearly. For such a layer the amplitude stays within 0.3% of this prediction, and the wavelength within 0.1%, up to 30% overstress. A real elastomer can depart from that law at such strains. The narrow gap that shortens the wave also concentrates the strain, so beyond onset the formula depends on how the layer behaves in large shear. The numerical output below lists the remaining values.

## Calculated quantities

```
GENERAL RESULTS FROM FULL ELASTICITY
layer coefficient, upper face held: 12.006
layer coefficient, upper face frictionless: 3.013
wavelength prefactor, full model: 2.4454
wavelength prefactor, formula: 2.4450
exponents of h, H, Ebar/mu: 0.5001, 0.4998, 0.1666
EXAMPLE INPUTS (rough typical values)
film thickness h: 50 nm; layer thickness H: 200 nm
film modulus E_f: 130 GPa; Poisson ratio: 0.21
layer shear modulus: 0.50 MPa; bulk modulus: 1.0 GPa
EXAMPLE RESULTS
film plane-strain modulus Ebar: 136.0 GPa
modulus ratio Ebar/mu: 2.72e+05
bare estimate sqrt(hH)(E_f/mu)^(1/6): 799 nm
wavelength, long-wave formula: 1968 nm = 1.97 um
wavelength, full model: 1970 nm
wavelength/H: 9.84; x = kH: 0.6385; x^2: 0.4077
lower bound of window 12 mu/M: 0.00600
bending stiffness B: 1.417e-12 J
threshold force per width: 21.66 N/m
threshold stress, formula: 433 MPa
threshold stress, full model: 437 MPa
threshold strain, plane strain: 0.319 %
threshold strain, equibiaxial: 0.263 %
film stretch / layer shear stiffness: 2.77e+04
interface / peak inner sideways motion: 3.4 %
WAVELENGTH AGAINST LAYER THICKNESS (same materials and film)
H = 20 nm: formula 622 nm, full 648 nm
H = 50 nm: formula 984 nm, full 1001 nm
H = 200 nm: formula 1968 nm, full 1970 nm
H = 500 nm: formula 3112 nm, full 3078 nm
H = 1000 nm: formula 4401 nm, full 4278 nm
H = 3000 nm: formula 7622 nm, full 6929 nm
thick-layer formula: 8891 nm
H = 200 nm, compressible layer M = 4 mu: 3856 nm
SIZE OF NEGLECTED EFFECTS
wavelength shift, finite depth: -0.68 %
wavelength shift, interface offset: +0.42 %
wavelength shift, compressibility: +0.37 %
sum of shifts: +0.11 %
shift in full model: +0.12 %
film bending stiffness, elasticity / plate: 0.9949
rough Ge c11, c12, c44: 129, 48, 67 GPa
Ebar along [100], [110]: 111.1, 137.6 GPa
wavelength [110] against [100]: +3.6 %
shift if mu ~ T, 300 K to 400 K: -4.7 %
rough surface stress: 1.0 N/m
surface stress / threshold force: 4.6 %
amplitude at 1 % overstress: 3.54 nm
layer wall shear strain there: 0.166
```
